# Delocalised eigenstates do not make tunnelling current independent of barrier thickness

**The argument under review**

The manuscript considers a quantum cascade structure in which an injector level $i$ is aligned with an upper laser level $u$ across an injection barrier. It argues as follows.

> At resonance the energy eigenstates are the symmetric and antisymmetric combinations of $i$ and $u$. Each has half its weight in the upper level, however thick the barrier. If the upper level empties in a time $\tau$, an electron in either eigenstate leaves at the rate $1/(2\tau)$. With $N$ electrons per unit area and period, the current density is therefore $eN/(2\tau)$. A thicker barrier reduces the splitting but not the current.

The description of the eigenstates is right, and so is the exit rate of an electron that occupies one of them. What must be examined is whether the electrons can be described by occupations of these eigenstates alone. I treat the same scattering twice, first with the coherences kept and then with the manuscript's populations.

**1. The model, with coherence kept**

Let $\hbar\Delta$ be the energy of $i$ minus that of $u$, and $\hbar\Omega$ their coupling. In the order $(i,u)$,

$$\frac{H}{\hbar}=\begin{pmatrix}\Delta/2&\Omega\\ \Omega&-\Delta/2\end{pmatrix}.$$

The eigenvalues are $\pm\tfrac12\sqrt{\Delta^2+4\Omega^2}$, so the splitting at resonance is $2\hbar\Omega$.

Two processes act on the localised levels. Level $u$ empties at the rate $1/\tau$ into the injector of the next period. The periods are equivalent, so this electron is counted again in $i$; time spent in lower levels is neglected. In addition, fluctuations of the level spacing destroy the coherence at the rate $\gamma=1/T_2^*$ without moving population. Emptying also damps the coherence, at half the population rate, because the amplitude of $u$ decays at $1/(2\tau)$. The coherence time $\tau_c$ therefore obeys

$$\frac1{\tau_c}=\frac1{2\tau}+\frac1{T_2^*}.$$

I assume that tunnelling conserves in-plane momentum, that the electrons are non-degenerate, and that $\tau$ and $T_2^*$ are constants.

Let $n_i+n_u=1$ be the populations per electron and $\rho_{iu}$ the coherence. The matrix elements of $-i[H/\hbar,\rho]$, with the damping added, give

$$\dot n_u=-i\Omega(\rho_{iu}-\rho_{ui})-\frac{n_u}{\tau}=2\Omega\,\mathrm{Im}\,\rho_{iu}-\frac{n_u}{\tau},$$

$$\dot\rho_{iu}=-\left(\frac1{\tau_c}+i\Delta\right)\rho_{iu}+i\Omega(n_i-n_u).$$

In the steady state the second equation yields

$$\rho_{iu}=\frac{i\Omega\tau_c(n_i-n_u)}{1+i\Delta\tau_c},\qquad \mathrm{Im}\,\rho_{iu}=\frac{\Omega\tau_c(n_i-n_u)}{1+\Delta^2\tau_c^2}.$$

Inserted in the first equation, this becomes a balance between tunnelling and emptying:

$$\frac{n_u}{\tau}=R\,(n_i-n_u),\qquad R=\frac{2\Omega^2\tau_c}{1+\Delta^2\tau_c^2}.$$

Since $n_i-n_u=1-2n_u$, we have $n_u=R\tau/(1+2R\tau)$. Each emptying event advances one electron by one period, so $J=eNn_u/\tau$. Multiplying numerator and denominator by $1+\Delta^2\tau_c^2$ gives

$$J_{\rm DM}=eN\,\frac{2\Omega^2\tau_c}{1+\Delta^2\tau_c^2+4\Omega^2\tau\tau_c}.\tag{1}$$

At resonance it is convenient to set $x=4\Omega^2\tau\tau_c$. Then

$$J_{\rm DM}=\frac{eN}{2\tau}\,\frac{x}{1+x}.\tag{2}$$

The manuscript's value is the limit $x\gg1$. In the opposite limit, $J_{\rm DM}\approx2eN\Omega^2\tau_c$, and the barrier controls the current.

**2. The manuscript's model, worked out fairly**

One might suspect that the manuscript has merely left out some scattering. To settle this, I put both processes into its eigenstate picture. Write

$$|+\rangle=\cos\theta|i\rangle+\sin\theta|u\rangle,\quad |-\rangle=-\sin\theta|i\rangle+\cos\theta|u\rangle,\quad \tan2\theta=\frac{2\Omega}{\Delta}.$$

The weight of $u$ is $s=\sin^2\theta$ in $|+\rangle$ and $1-s$ in $|-\rangle$. Their product is

$$w=s(1-s)=\tfrac14\sin^22\theta=\frac{\Omega^2}{\Delta^2+4\Omega^2}.$$

*Exit and refill.* The exit rates are $s/\tau$ from $|+\rangle$ and $(1-s)/\tau$ from $|-\rangle$. The electron re-enters in $i$, hence in $|+\rangle$ with probability $1-s$ and in $|-\rangle$ with probability $s$.

*Dephasing.* Represent it by a term $\tfrac12\hbar\xi(t)\sigma_z$, where $\sigma_z$ is $+1$ on $i$ and $-1$ on $u$, and $\xi$ is Gaussian white noise with $\langle\xi(t)\xi(t')\rangle=2\gamma\delta(t-t')$. The accumulated phase has variance $2\gamma t$, so the localised coherence decays as $e^{-\gamma t}$, as required. In first-order perturbation theory the same noise transfers electrons between the eigenstates, in either direction, at the rate

$$\Gamma=\tfrac14\,|\langle-|\sigma_z|+\rangle|^2\,2\gamma=\tfrac12\gamma\,(2\sin\theta\cos\theta)^2=2\gamma w.$$

Equal rates up and down require a splitting small compared with $k_BT$.

Let $P_\pm$ be the occupations and $g=\Gamma\tau=2\gamma\tau w$. An electron goes from $|+\rangle$ to $|-\rangle$ by exit and refill at the rate $s\cdot s/\tau$, and by dephasing at the rate $g/\tau$. The reverse process has $(1-s)^2$ in place of $s^2$. The steady state therefore satisfies

$$P_+(s^2+g)=P_-\big[(1-s)^2+g\big].$$

Using $P_++P_-=1$ and $s^2+(1-s)^2=1-2w$,

$$P_+=\frac{(1-s)^2+g}{1-2w+2g},\qquad P_-=\frac{s^2+g}{1-2w+2g}.$$

The current is $J_{\rm SC}=(eN/\tau)[sP_++(1-s)P_-]$. The numerator of the bracket is

$$s(1-s)^2+s^2(1-s)+g=w+g,$$

and therefore

$$J_{\rm SC}=\frac{eN}{\tau}\,\frac{w(1+2\gamma\tau)}{1-2w+4\gamma\tau w}.$$

The definition of $\tau_c$ gives $1+2\gamma\tau=2\tau/\tau_c$, so $4\gamma\tau=4\tau/\tau_c-2$. The denominator becomes $1-4w+4w\tau/\tau_c$. Multiplying above and below by $\Delta^2+4\Omega^2$ removes $w$; the terms $\pm4\Omega^2$ cancel in the denominator, and

$$J_{\rm SC}=eN\,\frac{2\Omega^2/\tau_c}{\Delta^2+4\Omega^2\tau/\tau_c}=eN\,\frac{2\Omega^2\tau_c}{\Delta^2\tau_c^2+4\Omega^2\tau\tau_c}.\tag{3}$$

At $\Delta=0$ this is the manuscript's $eN/(2\tau)$. Further scattering inside the doublet cannot repair it: both eigenstates then have upper-level weight $\tfrac12$, so the current is the same for any division of the electrons between them.

**3. What has been lost**

Equations (1) and (3) differ by the "1" in the denominator. Taking reciprocals,

$$\frac1{J_{\rm DM}}=\frac1{J_{\rm SC}}+\frac1{2eN\Omega^2\tau_c}.\tag{4}$$

The missing term acts like a resistance in series. It can also be read as a time. Each electron starts in $i$, exits after a mean time $T$, and starts again, so $J=eN/T$. At resonance

$$T_{\rm DM}=2\tau+\frac1{2\Omega^2\tau_c},\qquad T_{\rm SC}=2\tau.$$

The second term of $T_{\rm DM}$ is the time $1/R$ for crossing the barrier. The eigenstate model sets it to zero.

The reason lies in the current through the barrier itself. With $P_u=|u\rangle\langle u|$, the operator for the rate at which tunnelling fills $u$ is $K=(i/\hbar)[H,P_u]$. In an eigenstate $|a\rangle$ of energy $E_a$,

$$\langle a|K|a\rangle=\frac{i}{\hbar}(E_a-E_a)\langle a|P_u|a\rangle=0.$$

A mixture of eigenstates thus carries no tunnelling current, although the manuscript assigns it the largest resonant current that the model allows. The current through the barrier resides in the coherence between $|+\rangle$ and $|-\rangle$, which has been discarded.

How, then, does the rate model keep delivering charge? Emptying lowers $n_u$ and raises $n_i$. In the full model this imbalance relaxes by tunnelling, at a finite rate. In the rate model at resonance, any mixture of the two eigenstates has $n_i=n_u=\tfrac12$, so the imbalance is erased at once. Charge is moved across the barrier by the truncation.

The discarded quantity need not be small. At resonance, with $|\pm\rangle=(|i\rangle\pm|u\rangle)/\sqrt2$,

$$\rho_{+-}=\tfrac12(n_i-n_u)-i\,\mathrm{Im}\,\rho_{iu},\qquad n_i-n_u=\frac1{1+x}.$$

For $x\ll1$ the real part approaches $\tfrac12$, the largest magnitude a coherence can have in a two-level system. An electron waiting in the injector is a superposition of two delocalised eigenstates, and their relative phase is what places it on the injector side.

**4. Limits, and where the manuscript's model can be kept**

*No pure dephasing.* It might be objected that thickness dependence has been brought in through $T_2^*$. Let $T_2^*\to\infty$, so that $\tau_c=2\tau$. Then

$$J_{\rm SC}=\frac{eN}{\tau}\frac{\Omega^2}{\Delta^2+2\Omega^2},\qquad J_{\rm DM}=\frac{eN}{\tau}\frac{\Omega^2}{\Delta^2+2\Omega^2+1/(4\tau^2)}.$$

The difference is now the lifetime broadening of the upper level. For $\Omega\tau\ll1$ the resonant current still falls as $\Omega^2$. Pure dephasing moves the crossover to thinner barriers, but the crossover exists without it.

*Thin barriers.* The two models agree at resonance when $x\gg1$. This is a weaker demand than a well-resolved doublet, $2\Omega\tau_c\gg1$, if $\tau>\tau_c$, because $x=(2\Omega\tau_c)^2\,\tau/\tau_c$.

*Detuned levels.* For $\Delta^2\tau_c^2\gg1+x$ both results reduce to $2eN\Omega^2/(\Delta^2\tau_c)$. Away from resonance, then, even the manuscript's own model depends on thickness. Its claim holds at the top of a peak whose half width at half maximum follows from equating the two terms in the denominator of (3); the same procedure applies to (1):

$$\Delta_{\rm SC}=2\Omega\sqrt{\frac{\tau}{\tau_c}},\qquad \Delta_{\rm DM}=\frac{\sqrt{1+x}}{\tau_c}.$$

As the barrier thickens, the first width shrinks with $\Omega$ and the second tends to $1/\tau_c$. The constant peak current is the summit of an ever narrower spike.

**5. A worked case**

To see the size of the error, take two GaAs wells, 15 nm (injector) and 9 nm (upper level), separated by an Al$_{0.15}$Ga$_{0.85}$As barrier of thickness $b$. This is the regime of terahertz quantum cascade lasers. The inputs are rough typical values: barrier height 130 meV, masses 0.067 and 0.079 $m_0$ in well and barrier, $\tau=2$ ps, $T_2^*=0.4$ ps, $N=3\times10^{10}$ cm$^{-2}$ and an electron temperature of 100 K.

I solved the one-band effective-mass equation by finite differences on a 0.1 nm mesh, with 12 nm outer barriers ending in hard walls. For each $b$ the field was adjusted to minimise the gap between the two lowest levels; this minimum is $2\hbar\Omega$. The aligning field falls from 9.6 kV/cm at 4 nm to 6.5 kV/cm at 12 nm. The times and the sheet density were held fixed.

The coherence time follows from $1/\tau_c=0.25+2.5=2.75$ ps$^{-1}$, or $\tau_c=0.364$ ps. The manuscript's current is

$$\frac{eN}{2\tau}=\frac{(1.602\times10^{-19}\,{\rm C})(3\times10^{10}\,{\rm cm^{-2}})}{4\times10^{-12}\,{\rm s}}\approx1200\ {\rm A/cm^2}$$

for every row below. Equation (2) gives the last column.

| $b$ (nm) | $2\hbar\Omega$ (meV) | $x$ | $J_{\rm DM}$ (A/cm²) |
|---|---|---|---|
| 4 | 3.37 | 19 | 1140 |
| 5 | 2.10 | 7.4 | 1060 |
| 6 | 1.31 | 2.9 | 890 |
| 7 | 0.81 | 1.1 | 630 |
| 8 | 0.51 | 0.43 | 360 |
| 10 | 0.196 | 0.065 | 73 |
| 12 | 0.076 | 0.0097 | 12 |

At 4 nm the manuscript is 5 % above the density-matrix value. The two differ by a factor of two where $x=1$, at 7.1 nm by interpolation. At 6 nm, $2\Omega\tau_c=\sqrt{2.87\times0.364/2}=0.72$: the condition for a well-resolved doublet is not met, yet the current is already three quarters of its ceiling.

For the 10 nm barrier, $\Omega=0.196/(2\times0.658)=0.149$ ps$^{-1}$, with $\hbar=0.658$ meV ps. Hence $x=4(0.149)^2(2)(0.364)=0.065$ and $J_{\rm DM}=1200\times0.065/1.065\approx73$ A/cm². The manuscript's value is too large by a factor of 16. The computed eigenstates do have half their weight, to within 0.002, on the upper-level side of the barrier centre. Delocalisation is therefore not in dispute. But the upper level holds 3 % of the electrons, not 50 %, and the coherence $\rho_{+-}$ has a real part of $\tfrac12(0.97-0.03)=0.47$. The mean transit time is $4+62=66$ ps instead of 4 ps.

The fall with thickness has a simple source. Inside the barrier the two localised states decay towards each other as $e^{-\kappa z}$ and $e^{-\kappa(b-z)}$, so their product, which sets the coupling, scales as $e^{-\kappa b}$. Here $\kappa=\sqrt{2m_b(V_0-E)}/\hbar$, where $m_b$ is the barrier mass, $V_0$ the barrier height and $E$ the mean doublet energy measured from the well-bottom potential at the barrier centre. This gives 0.470 nm$^{-1}$ at 10 nm; the computed splittings between 8 and 12 nm decay at 0.474 nm$^{-1}$. For $x\ll1$ the current falls as $e^{-2\kappa b}$.

The half widths at 10 nm are 0.46 meV for the rate model and 1.87 meV for the density matrix. At a detuning of 10 meV the currents are 2.54 and 2.46 A/cm², a difference of 3 %. That detuning exceeds $k_BT=8.6$ meV, so the shared assumption of equal up and down dephasing rates is no longer sound there; the figures show that the models converge, not what a device would carry.

The widths also answer a possible defence, that unintended detuning in a real sample would hide the spike. Equations (1) and (3) are Lorentzians in $\Delta$ with the same numerator, so their areas are inversely proportional to their widths. For a flat spread of detunings much broader than both widths, the rate model would still be too large by $1.87/0.46\approx4$. So broad a spread reaches $k_BT$; a narrower one makes the discrepancy larger, about 5 for $\pm5$ meV.

**6. Relation to real devices**

Injection barriers in terahertz lasers are typically a few nanometres thick, so 10 nm is far from usual practice and serves to expose the error. Near 4 or 5 nm, with the inputs used here, the manuscript's peak current would be a fair estimate; shorter coherence times would spoil it sooner.

The absolute current at 10 nm is uncertain. Halving $T_2^*$ to 0.2 ps gives 39 A/cm², and doubling it to 0.8 ps gives 127 A/cm², while the rate model stays at 1200. Reducing the barrier mass to 0.0737 $m_0$, a two-band estimate of nonparabolicity with a rough gap of 1.6 eV, raises $J_{\rm DM}$ by 37 %. A barrier 10 meV higher lowers it by about 30 %, and one monolayer (0.283 nm) less barrier raises $\Omega^2$ by 31 %. Numerical error is much smaller: halving the mesh changes the splitting by 0.03 %, and widening the outer barriers to 15 nm by 0.003 %.

Real devices also break the assumption that no time is spent in lower levels. Such a time adds to both transit times; 1 ps would make them 67 and 5 ps and reduce the discrepancy from 16 to about 13. Charging matters for alignment. Treating the wells as charged sheets 22 nm apart, with a relative permittivity of 12.9, moving half the electrons across shifts the levels by 4.6 meV. The spread of the charge within the wells lowers this to about 3.8 meV. Both figures hold the field outside the two wells fixed. At a fixed voltage per period the dipole of each period is partly offset by a uniform change of field, and the shift falls to about 1.3 meV for a 39 nm period or 2.0 meV for a 55 nm period. This is still well above the rate-model half width at 10 nm and comparable with the density-matrix one. The comparison above therefore refers to levels realigned by the applied field.

Other omissions are smaller or remain open. The occupation at the subband bottom is at most 0.12, if all electrons share one subband. Thermionic escape, estimated as one attempt per round trip across the injector well times a Boltzmann factor for 110 meV, is about 0.2 % of the tunnelling flow. This is a generous estimate: integrating the thermal flux above the barrier top, with unit transmission, gives about 0.04 %. The next level lies 43 meV higher, with a Boltzmann factor of 0.7 %; its own tunnelling current was not calculated.

**Recommendation**

The claim of thickness independence should be withdrawn. The author can keep a rate description by using the localised levels, with $R$ from section 1 as the rate in both directions between $i$ and $u$. Within this two-level model that reproduces the steady current (1) without approximation. Under the assumptions of section 2, and with its dephasing transfer between the eigenstates included, eigenstate populations may be used for the current where $\Delta^2\tau_c^2+4\Omega^2\tau\tau_c\gg1$, and the manuscript should evaluate this quantity for each barrier it discusses.
